# Breadth-First Phase Assignment and Odd-Cycle Conflicts in Alternating Phase-Shift Masks: test program

```python
"""
Result under test: breadth-first search on the opposite-phase graph of an
alternating phase-shift mask gives either valid phases 0/pi or an odd cycle,
and an odd cycle proves that no valid phase assignment exists.
Symbols: vertex = mask opening; edge = pair that needs opposite phase;
sign +1 = phase 0, sign -1 = phase pi; lengths are nm at wafer scale unless
called mask scale; intensity is relative to a large clear area, and the
intensity of a gap is its value at the middle of the gap.
The optical image and exhaustive enumeration are the independent checks.
"""
from collections import deque
from itertools import combinations, product
import numpy as np
from scipy.optimize import brentq
from scipy.special import j1


def two_colour(neighbours, first=0):
    """Return (colours or None, odd cycle or None, components, inspections)."""
    n = len(neighbours)
    level, parent = [None] * n, [None] * n
    components = inspections = 0
    for root in [first] + [v for v in range(n) if v != first]:
        if level[root] is not None:
            continue
        components += 1
        level[root] = 0
        queue = deque([root])
        while queue:
            u = queue.popleft()
            for v in neighbours[u]:
                inspections += 1
                if level[v] is None:
                    level[v], parent[v] = level[u] + 1, u
                    queue.append(v)
                elif (level[v] - level[u]) % 2 == 0:
                    left, right = [u], [v]
                    while left[-1] != right[-1]:
                        left.append(parent[left[-1]])
                        right.append(parent[right[-1]])
                    return None, left + right[-2::-1], components, inspections
    return [k % 2 for k in level], None, components, inspections


def adjacency(n, edges):
    lists = [[] for _ in range(n)]
    for u, v in edges:
        lists[u].append(v)
        lists[v].append(u)
    return lists


def check_cycle(cycle, edges):
    edge_set = {frozenset(e) for e in edges}
    assert len(cycle) % 2 == 1 and len(set(cycle)) == len(cycle) >= 3
    for u, v in zip(cycle, cycle[1:] + cycle[:1]):
        assert frozenset((u, v)) in edge_set


# ---- every graph on five vertices, against enumeration and matrix powers
n_small = 5
pairs = list(combinations(range(n_small), 2))
all_signs = np.array(list(product([1, -1], repeat=n_small)))
graphs_tested = graphs_conflict = 0
for mask in range(2 ** len(pairs)):
    edges = [p for i, p in enumerate(pairs) if mask >> i & 1]
    valid = np.ones(len(all_signs), bool)
    matrix = np.zeros((n_small, n_small), int)
    for u, v in edges:
        valid &= all_signs[:, u] != all_signs[:, v]
        matrix[u, v] = matrix[v, u] = 1
    lists = adjacency(n_small, edges)
    colours, cycle, components, _ = two_colour(lists)
    graphs_tested += 1
    if colours is None:
        graphs_conflict += 1
        assert valid.sum() == 0
        check_cycle(cycle, edges)
        shortest = min(len(two_colour(lists, r)[1]) for r in range(n_small))
        walk = next(k for k in (3, 5)
                    if np.trace(np.linalg.matrix_power(matrix, k)) > 0)
        assert shortest == walk
    else:
        assert all(colours[u] != colours[v] for u, v in edges)
        assert valid.sum() == 2 ** components

# ---- first cycle found is not always the shortest
demo_edges = [(0, 1), (1, 2), (2, 3), (3, 4), (4, 0),
              (2, 5), (5, 6), (6, 7), (7, 5)]
demo = adjacency(8, demo_edges)
demo_first = len(two_colour(demo)[1])
demo_short = min(len(two_colour(demo, r)[1]) for r in range(8))
assert demo_first > demo_short

# ---- cost and checkerboard phases on a square contact array
side = 100
array_edges = [(i * side + j, i * side + j + 1)
               for i in range(side) for j in range(side - 1)]
array_edges += [(i * side + j, (i + 1) * side + j)
                for i in range(side - 1) for j in range(side)]
array_colours, _, _, array_looks = two_colour(adjacency(side**2, array_edges))
assert array_colours == [(i + j) % 2 for i in range(side) for j in range(side)]
assert array_looks == 2 * len(array_edges)

# ---- scalar thin-mask imaging with a disc source and a disc pupil
wavelength, aperture, coherence = 248.0, 0.60, 0.30
threshold, dark_limit = 0.30, 0.10
cutoff = aperture / wavelength


def disc_quadrature(radius, n_radial, n_angle):
    x, w = np.polynomial.legendre.leggauss(n_radial)
    r, w = radius * (x + 1) / 2, w * radius / 2
    angle = 2 * np.pi * (np.arange(n_angle) + 0.5) / n_angle
    fx, fy = np.outer(r, np.cos(angle)), np.outer(r, np.sin(angle))
    weight = np.outer(r * w, np.full(n_angle, 2 * np.pi / n_angle))
    return fx.ravel(), fy.ravel(), weight.ravel()


def opening_fields(rects, points, fine=False, on_axis=False):
    """Fields[source, point, opening] for unit transmission; source weights."""
    fx, fy, wf = disc_quadrature(cutoff, *((40, 128) if fine else (28, 96)))
    if on_axis:
        sx, sy, ws = np.zeros(1), np.zeros(1), np.ones(1)
    else:
        sx, sy, ws = disc_quadrature(coherence * cutoff,
                                     *((6, 16) if fine else (4, 12)))
        ws = ws / ws.sum()
    rects, points = np.array(rects, float), np.array(points, float)
    x0, x1, y0, y1 = rects.T
    kernel = wf * np.exp(2j * np.pi * (np.outer(points[:, 0], fx)
                                       + np.outer(points[:, 1], fy)))
    fields = []
    for a, b in zip(sx, sy):
        gx, gy = (fx - a)[:, None], (fy - b)[:, None]
        spectrum = ((x1 - x0) * np.sinc(gx * (x1 - x0))
                    * (y1 - y0) * np.sinc(gy * (y1 - y0))
                    * np.exp(-1j * np.pi * (gx * (x0 + x1) + gy * (y0 + y1))))
        fields.append(kernel @ spectrum)
    return np.array(fields), ws


def intensity(fields, weights, transmissions):
    """Intensity[assignment, point] for rows of opening transmissions."""
    total = np.einsum('spj,aj->sap', fields, np.atleast_2d(transmissions))
    return np.einsum('s,sap->ap', weights, np.abs(total) ** 2)


# pupil integral against real-space convolution with the Airy amplitude
test_rect = (50.0, 250.0, -150.0, 250.0)
pupil_field = opening_fields([test_rect], [(0, 0)], on_axis=True)[0][0, 0, 0]
gx, gw = np.polynomial.legendre.leggauss(60)
xs, ys = 150 + 100 * gx, 50 + 200 * gx
radius = np.hypot(xs[:, None], ys[None, :])
airy = cutoff * j1(2 * np.pi * cutoff * radius) / radius
space_field = 100 * 200 * gw @ airy @ gw
assert abs(pupil_field - space_field) < 1e-6

# ---- critical gap from two long slots
slot_width, slot_length = 200.0, 2000.0


def slot_pair(gap, second_sign):
    half = slot_length / 2
    rects = [(-gap / 2 - slot_width, -gap / 2, -half, half),
             (gap / 2, gap / 2 + slot_width, -half, half)]
    return intensity(*opening_fields(rects, [(0, 0)]), [1, second_sign])[0, 0]


critical_gap = brentq(lambda g: slot_pair(g, 1) - dark_limit, 100, 260,
                      xtol=1e-3)
wide_max = max(slot_pair(g, 1) for g in np.linspace(critical_gap + 5, 600, 20))
assert wide_max < dark_limit
pair_same, pair_opposite = slot_pair(100, 1), slot_pair(100, -1)
assert pair_opposite < dark_limit < pair_same

# ---- the layout, as (x0, x1, y0, y1)
names = "ABCDEFG"
conflict_layout = [(0, 200, 0, 800), (300, 500, 0, 500), (600, 800, 0, 800),
                   (450, 800, 900, 1200), (0, 350, 900, 1200),
                   (-300, -100, 0, 500), (900, 1100, 0, 500)]
repaired_layout = list(conflict_layout)
repaired_layout[3] = (550, 800, 900, 1200)
repaired_layout[4] = (0, 250, 900, 1200)


def distance(p, q):
    dx = max(p[0] - q[1], q[0] - p[1], 0)
    dy = max(p[2] - q[3], q[2] - p[3], 0)
    return np.hypot(dx, dy)


def gap_middle(p, q):
    return ((max(p[0], q[0]) + min(p[1], q[1])) / 2,
            (max(p[2], q[2]) + min(p[3], q[3])) / 2)


def constraints(layout):
    return [(i, j) for i, j in combinations(range(len(layout)), 2)
            if distance(layout[i], layout[j]) < critical_gap]


def label(edge):
    return names[edge[0]] + "-" + names[edge[1]]


start = names.index("F")
signs = np.array([(1,) + s for s in product([1, -1], repeat=6)])

# layout with the odd ring
bad_edges = constraints(conflict_layout)
free_distance = min(distance(conflict_layout[i], conflict_layout[j])
                    for i, j in combinations(range(7), 2)
                    if (i, j) not in bad_edges)
bad_colours, bad_cycle, _, _ = two_colour(adjacency(7, bad_edges), start)
assert bad_colours is None
check_cycle(bad_cycle, bad_edges)
bad_points = [gap_middle(conflict_layout[i], conflict_layout[j])
              for i, j in bad_edges]
bad_image = intensity(*opening_fields(conflict_layout, bad_points), signs)
same = np.array([signs[:, i] == signs[:, j] for i, j in bad_edges]).T
fewest_violations = same.sum(axis=1).min()
best_conflict = bad_image.max(axis=1).min()
assert fewest_violations == 1
assert best_conflict > dark_limit
assert bad_image[same].min() > bad_image[~same].max()
ring = {frozenset(e) for e in zip(bad_cycle, bad_cycle[1:] + bad_cycle[:1])}
for edge in bad_edges:
    rest = [e for e in bad_edges if e != edge]
    solved = two_colour(adjacency(7, rest), start)[0] is not None
    assert solved == (frozenset(edge) in ring)

# repaired layout
good_edges = constraints(repaired_layout)
good_colours, good_cycle, good_components, _ = two_colour(
    adjacency(7, good_edges), start)
assert good_cycle is None
good_signs = 1 - 2 * np.array(good_colours)
good_points = [gap_middle(repaired_layout[i], repaired_layout[j])
               for i, j in good_edges]
good_fields, source_weights = opening_fields(repaired_layout, good_points)
good_image = intensity(good_fields, source_weights, signs)
optical_best = signs[good_image.max(axis=1).argmin()]
assert np.array_equal(optical_best, good_signs * good_signs[0])
bfs_gaps = intensity(good_fields, source_weights, good_signs)[0]
zero_gaps = intensity(good_fields, source_weights, np.ones(7))[0]
assert bfs_gaps.max() < dark_limit < zero_gaps.min()
fine_gaps = intensity(*opening_fields(repaired_layout, good_points, fine=True),
                      good_signs)[0]
quadrature_shift = np.abs(fine_gaps - bfs_gaps).max()
assert quadrature_shift < 1e-4
centres = [((r[0] + r[1]) / 2, (r[2] + r[3]) / 2) for r in repaired_layout]
opening_min = intensity(*opening_fields(repaired_layout, centres),
                        good_signs)[0].min()
assert opening_min > threshold
wide_point = gap_middle(repaired_layout[3], repaired_layout[4])
widened_gap = intensity(*opening_fields(repaired_layout, [wide_point]),
                        good_signs)[0, 0]
assert widened_gap < dark_limit

# ---- mask topography: coupled waves, TE, normal incidence from the glass
magnification, wafer_period = 4, 600.0
mask_period = magnification * wafer_period
open_fraction = slot_width / wafer_period
glass_index, chrome_index, chrome_thickness = 1.508, 0.85 + 2.0j, 100.0
etch_depth = wavelength / (2 * (glass_index - 1))


def forward_root(square):
    q = np.sqrt(np.asarray(square, complex))
    return np.where(q.real + q.imag < 0, -q, q)


def mask_orders(n_orders, absorber_eps, trench_eps=1.0):
    """Transmitted order amplitudes -n..n and total transmitted+reflected flux."""
    order = np.arange(-n_orders, n_orders + 1)
    step = order[:, None] - order[None, :]
    unit = np.eye(len(order))
    opening = open_fraction * np.sinc(step * open_fraction)
    etched = opening * (-1.0) ** step
    glass_eps = glass_index ** 2
    trench = glass_eps * unit + (trench_eps - glass_eps) * etched
    absorber = absorber_eps * unit + (1 - absorber_eps) * (opening + etched)
    kx2 = (order * wavelength / mask_period) ** 2
    q_air, q_glass = forward_root(1 - kx2), forward_root(glass_eps - kx2)
    admittance, transfer = np.diag(q_air), unit
    for eps, thickness in ((absorber, chrome_thickness), (trench, etch_depth)):
        values, modes = np.linalg.eig(eps - np.diag(kx2))
        q = forward_root(values)
        inverse = np.linalg.inv(modes)
        phase = np.diag(np.exp(2j * np.pi * q * thickness / wavelength))
        load = inverse @ admittance @ modes
        reflect = np.linalg.solve(np.diag(q) + load, np.diag(q) - load)
        back = phase @ reflect @ phase
        close = np.linalg.inv(unit + back)
        transfer = transfer @ modes @ (unit + reflect) @ phase @ close @ inverse
        admittance = modes @ np.diag(q) @ (unit - back) @ close @ inverse
    incident = (order == 0).astype(complex)
    top = np.linalg.solve(np.diag(q_glass) + admittance, 2 * q_glass * incident)
    out = transfer @ top
    flux = (q_air.real @ np.abs(out) ** 2
            + q_glass.real @ np.abs(top - incident) ** 2) / glass_index
    return out, flux


energy_error = abs(mask_orders(30, 2.5)[1] - 1)
assert energy_error < 1e-8
plain = mask_orders(10, 1.0, glass_index ** 2)[0][10]
fresnel = (2 * glass_index / (glass_index + 1)
           * np.exp(2j * np.pi * (glass_index * etch_depth + chrome_thickness)
                    / wavelength))
assert abs(plain - fresnel) < 1e-9


def topography(n_orders):
    """Etched/unetched amplitude ratio, dark-line shift, dark/bright ratio."""
    out = mask_orders(n_orders, chrome_index ** 2)[0]
    zero, first = out[n_orders], out[n_orders + 1]
    scaled = first / np.sinc(open_fraction)
    ratio = (zero - scaled) / (zero + scaled)
    x = np.linspace(0, wafer_period / 2, 30001)
    image = np.abs(zero + 2 * first * np.cos(2 * np.pi * x / wafer_period)) ** 2
    shift = x[image.argmin()] - wafer_period / 4
    return ratio, shift, image.min() / image.max()


assert wavelength / wafer_period < aperture < 2 * wavelength / wafer_period
etched_ratio, line_shift, dark_ratio = topography(60)
coarse_ratio, coarse_shift, _ = topography(40)
ratio_change = abs(etched_ratio - coarse_ratio)
assert ratio_change < 0.01 and abs(line_shift - coarse_shift) < 0.5
real_mask = np.where(good_signs > 0, 1, etched_ratio)
topography_gap = intensity(good_fields, source_weights, real_mask)[0].max()
assert topography_gap < dark_limit

# ---- etch-depth error and TM background in resist
depth_error = 5.0
phase_error = np.pi * depth_error / etch_depth
depth_mask = np.where(good_signs > 0, 1, -np.exp(1j * phase_error))
depth_gap = intensity(good_fields, source_weights, depth_mask)[0].max()
assert depth_gap < dark_limit
resist_index = 1.75
sine = wavelength / wafer_period / resist_index
cosine = np.sqrt(1 - sine ** 2)
beam_plus, beam_minus = np.array([cosine, -sine]), np.array([cosine, sine])
tm_background = (np.sum((beam_plus - beam_minus) ** 2)
                 / np.sum((beam_plus + beam_minus) ** 2))

# ---- printed results
print(f"graphs on 5 vertices: {graphs_tested}, with conflict: {graphs_conflict}")
print(f"demo graph: first odd cycle {demo_first}, shortest {demo_short} edges")
print(f"contact array: {side**2} openings, {len(array_edges)} constraints, "
      f"{array_looks} inspections")
print(f"wavelength {wavelength:.0f} nm, NA {aperture:.2f}, "
      f"partial coherence {coherence:.2f}")
print(f"print threshold {threshold:.2f}, dark limit {dark_limit:.2f} (clear = 1)")
print(f"long slots: width {slot_width:.0f} nm, length {slot_length:.0f} nm")
print(f"100 nm gap, same phase: I = {pair_same:.3f}")
print(f"100 nm gap, opposite phase: I = {pair_opposite:.1e}")
print(f"critical gap: {critical_gap:.1f} nm")
print(f"largest same-phase I, sampled wider gaps to 600 nm: {wide_max:.3f}")
for name, rect in zip(names, conflict_layout):
    print(f"opening {name}: x {rect[0]}..{rect[1]}, y {rect[2]}..{rect[3]} nm")
print("constraints:", " ".join(label(e) for e in bad_edges))
print(f"smallest unconstrained distance: {free_distance:.0f} nm")
print("odd cycle from start F:", "-".join(names[v] for v in bad_cycle))
print(f"assignments imaged (A fixed): {len(signs)}, "
      f"fewest violations: {fewest_violations}")
print(f"conflict layout, lowest possible worst-gap I: {best_conflict:.3f}")
for k, edge in enumerate(bad_edges):
    only = same[:, k] & (same.sum(axis=1) == 1)
    if only.any():
        print(f"  only {label(edge)} violated: I = {bad_image[only, k][0]:.3f}")
for k in (3, 4):
    r = repaired_layout[k]
    print(f"repaired {names[k]}: x {r[0]}..{r[1]}, y {r[2]}..{r[3]} nm")
print("phases (deg):", " ".join(f"{n}={180*c}"
                                for n, c in zip(names, good_colours)))
print(f"valid assignments after repair: {2**good_components}")
for k, edge in enumerate(good_edges):
    print(f"  gap {label(edge)}: I = {bfs_gaps[k]:.4f}, "
          f"all phases 0: {zero_gaps[k]:.3f}")
print(f"widened gap D-E: I = {widened_gap:.4f}")
print(f"lowest opening-centre I: {opening_min:.3f}")
print(f"image quadrature shift: {quadrature_shift:.1e}")
print(f"glass index {glass_index}, etch depth {etch_depth:.1f} nm (mask scale)")
print(f"chrome index {chrome_index.real} + {chrome_index.imag}i, "
      f"thickness {chrome_thickness:.0f} nm (mask scale)")
print(f"topography grating: wafer period {wafer_period:.0f} nm, "
      f"mask {magnification}x")
print(f"etched/unetched amplitude: {abs(etched_ratio):.3f}, "
      f"phase {np.degrees(np.angle(etched_ratio)) % 360:.1f} deg")
print(f"amplitude-ratio change, 40 to 60 orders: {ratio_change:.1e}")
print(f"dark-line shift from topography: {line_shift:.2f} nm")
print(f"dark/bright ratio with topography: {dark_ratio:.1e}")
print(f"worst gap I: ideal {bfs_gaps.max():.4f}, "
      f"topography {topography_gap:.4f}")
print(f"etch error {depth_error:.0f} nm: {np.degrees(phase_error):.2f} deg, "
      f"worst gap I {depth_gap:.4f}")
print(f"TM dark/bright ratio, resist index {resist_index}: {tm_background:.3f}")
print("tests ok")
```

Running it gives:

```
graphs on 5 vertices: 1024, with conflict: 648
demo graph: first odd cycle 5, shortest 3 edges
contact array: 10000 openings, 19800 constraints, 39600 inspections
wavelength 248 nm, NA 0.60, partial coherence 0.30
print threshold 0.30, dark limit 0.10 (clear = 1)
long slots: width 200 nm, length 2000 nm
100 nm gap, same phase: I = 0.441
100 nm gap, opposite phase: I = 2.1e-02
critical gap: 174.6 nm
largest same-phase I, sampled wider gaps to 600 nm: 0.087
opening A: x 0..200, y 0..800 nm
opening B: x 300..500, y 0..500 nm
opening C: x 600..800, y 0..800 nm
opening D: x 450..800, y 900..1200 nm
opening E: x 0..350, y 900..1200 nm
opening F: x -300..-100, y 0..500 nm
opening G: x 900..1100, y 0..500 nm
constraints: A-B A-E A-F B-C C-D C-G D-E
smallest unconstrained distance: 269 nm
odd cycle from start F: C-B-A-E-D
assignments imaged (A fixed): 64, fewest violations: 1
conflict layout, lowest possible worst-gap I: 0.280
  only A-B violated: I = 0.585
  only A-E violated: I = 0.280
  only B-C violated: I = 0.585
  only C-D violated: I = 0.280
  only D-E violated: I = 0.400
repaired D: x 550..800, y 900..1200 nm
repaired E: x 0..250, y 900..1200 nm
phases (deg): A=180 B=0 C=180 D=0 E=0 F=0 G=0
valid assignments after repair: 2
  gap A-B: I = 0.0212, all phases 0: 0.544
  gap A-E: I = 0.0149, all phases 0: 0.361
  gap A-F: I = 0.0258, all phases 0: 0.543
  gap B-C: I = 0.0212, all phases 0: 0.544
  gap C-D: I = 0.0149, all phases 0: 0.361
  gap C-G: I = 0.0258, all phases 0: 0.543
widened gap D-E: I = 0.0016
lowest opening-centre I: 0.956
image quadrature shift: 2.9e-06
glass index 1.508, etch depth 244.1 nm (mask scale)
chrome index 0.85 + 2.0i, thickness 100 nm (mask scale)
topography grating: wafer period 600 nm, mask 4x
etched/unetched amplitude: 0.875, phase 179.5 deg
amplitude-ratio change, 40 to 60 orders: 2.9e-04
dark-line shift from topography: 3.86 nm
dark/bright ratio with topography: 6.3e-06
worst gap I: ideal 0.0258, topography 0.0273
etch error 5 nm: 3.69 deg, worst gap I 0.0264
TM dark/bright ratio, resist index 1.75: 0.059
tests ok
```
